# Self-energy errors in the Anderson impurity model: UF/G versus Dyson inversion, part 1

(Sections cited here and not found follow in the second part.)

For the single-orbital Anderson impurity model the self-energy is exactly

$$\Sigma(z)=U\,\frac{F(z)}{G(z)},\qquad G=\langle\langle d_\uparrow;d_\uparrow^\dagger\rangle\rangle,\qquad F=\langle\langle d_\uparrow n_\downarrow;d_\uparrow^\dagger\rangle\rangle .$$

This is Bulla's estimator. A solver delivers imperfect functions $\tilde G$ and $\tilde F$, and the option selects one of two formulas:

$$\texttt{dyson}:\ \Sigma_D=g-\frac1{\tilde G},\qquad \texttt{ratio}:\ \Sigma_B=\frac{U\tilde F}{\tilde G},\qquad g(z)=z-\varepsilon_d-\Delta(z).$$

For any data the two differ by

$$\Sigma_D-\Sigma_B=\frac{r}{\tilde G},\qquad r=g\tilde G-1-U\tilde F .$$

The ratio does not cancel errors in general. It drops the term $r/\tilde G$, which grows linearly with frequency when $r$ tends to a nonzero constant and which can survive at $U=0$. It is therefore the better choice at high frequency when $r$ tends to a nonzero constant or the noise is flat in frequency, at sufficiently weak $U$ if $r$ tends to a nonzero value as $U\to0$, and, to first order in the width, for Lorentzian-broadened data at points where $\mathrm{Re}(\Sigma'/g')<1/2$. The two estimators coincide when $r=0$. The ratio is the worse choice at low frequency under independent noise of equal variance in $F$ and $G$ when $|G|\sqrt{U^2+|\Sigma|^2}>1$, and, again to first order in the width, for Lorentzian-broadened data where $\mathrm{Re}(\Sigma'/g')>1/2$. For a kernel of finite variance this criterion applies only where second derivatives are negligible.

## Model and conventions

Set $\hbar=k_B=1$ and measure all energies in one model unit $E_0$. The Hamiltonian is

$$H=\varepsilon_d(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow+\sum_{k\sigma}\varepsilon_k c^\dagger_{k\sigma}c_{k\sigma}+\sum_{k\sigma}V_k\,(d^\dagger_\sigma c_{k\sigma}+c^\dagger_{k\sigma}d_\sigma),$$

with real $V_k$ and energies counted from the chemical potential. Below, $d=d_\uparrow$ and $c_k=c_{k\uparrow}$. The hybridisation function is $\Delta(z)=\sum_k V_k^2/(z-\varepsilon_k)$, and the self-energy is defined by the Dyson equation $\Sigma\equiv g-1/G$.

Let $|n\rangle$ be eigenstates with energies $E_n$ and thermal populations $p_n=e^{-\beta E_n}/\mathcal Z$. Since $H$ is a real matrix in the occupation basis, the eigenvectors and all matrix elements $A_{nm}=\langle n|A|m\rangle$ can be taken real, so $\langle m|d^\dagger|n\rangle=d_{nm}$. For a fermionic operator $A$ and $0<\tau<\beta$,

$$-\langle A(\tau)d^\dagger\rangle=-\sum_{nm}p_n\,e^{-\omega_{nm}\tau}A_{nm}d_{nm},\qquad \omega_{nm}=E_m-E_n .$$

Multiply by $e^{i\omega_l\tau}$ with $\omega_l=(2l+1)\pi/\beta$ and integrate over $\tau$. Because $e^{i\omega_l\beta}=-1$, the integral of each exponential $e^{(i\omega_l-\omega_{nm})\tau}$ is $-(1+e^{-\beta\omega_{nm}})/(i\omega_l-\omega_{nm})$, whose sign cancels the minus sign in front of the sum, and $p_ne^{-\beta\omega_{nm}}=p_m$. Continuing $i\omega_l\to z$ gives

$$\langle\langle A;d^\dagger\rangle\rangle_z=\sum_{nm}W_{nm}\frac{A_{nm}d_{nm}}{z-\omega_{nm}},\qquad W_{nm}=p_n+p_m. \tag{1}$$

Model A serves for the numbers: $U=2$, $\varepsilon_d=-0.8$, $\varepsilon_k=(-1,\,0.1,\,1)$, $V_k=(0.5,\,0.4,\,0.5)$, all in $E_0$, and $\beta=10/E_0$, solved by exact diagonalisation of its 256 states. These are round parameters with no material attached. The numerical check tests (1) for $G$ and $F$ against quadrature of the imaginary-time traces at two Matsubara frequencies, to $10^{-9}/E_0$.

## Equation of motion

Write $z/(z-\omega)=1+\omega/(z-\omega)$ in each term of (1). The second piece contains $\omega_{nm}A_{nm}=\langle n|AH-HA|m\rangle=[A,H]_{nm}$. Hence

$$z\langle\langle A;d^\dagger\rangle\rangle=\sum_{nm}W_{nm}A_{nm}d_{nm}+\langle\langle[A,H];d^\dagger\rangle\rangle. \tag{2}$$

Equation (2) holds term by term, so it holds for any weights $W_{nm}$. For $W_{nm}=p_n+p_m$ summed over all states, completeness turns the $p_n$ part into $\langle Ad^\dagger\rangle$ and the $p_m$ part into $\langle d^\dagger A\rangle$, so the first term is $\langle\{A,d^\dagger\}\rangle$.

The commutators follow from $[A,BC]=\{A,B\}C-B\{A,C\}$. This gives $[d,d^\dagger d]=d$, $[d,d^\dagger c_k]=c_k$ and $[d,c_k^\dagger d]=0$. The operator $n_\downarrow$ is bilinear in spin-down operators and commutes with $d$, so $[d,n_\uparrow n_\downarrow]=d\,n_\downarrow$. The same rule applies to $c_k$. Then

$$[d,H]=\varepsilon_d\,d+U\,d\,n_\downarrow+\sum_kV_kc_k,\qquad [c_k,H]=\varepsilon_kc_k+V_kd .$$

Define $C_k=\langle\langle c_k;d^\dagger\rangle\rangle$, $w=\sum W_{nm}d_{nm}^2$ and $u_k=\sum W_{nm}(c_k)_{nm}d_{nm}$. Equation (2) with $A=d$ and with $A=c_k$ reads

$$zG=w+\varepsilon_dG+UF+\sum_kV_kC_k,\qquad (z-\varepsilon_k)\,C_k=u_k+V_kG .$$

Solve the second for $C_k$ and insert it in the first. The part $V_k^2G/(z-\varepsilon_k)$ sums to $\Delta G$ and moves to the left:

$$gG=w+UF+\sum_k\frac{V_ku_k}{z-\varepsilon_k}. \tag{3}$$

For exact data $w=\langle\{d,d^\dagger\}\rangle=1$ and $u_k=\langle\{c_k,d^\dagger\}\rangle=0$, so

$$gG=1+UF\quad\Longrightarrow\quad \Sigma=g-\frac1G=\frac{gG-1}{G}=\frac{UF}{G}. \tag{4}$$

The program tests the commutators as matrix identities and (4) at five complex frequencies to $10^{-9}E_0$. At $\omega_0=0.31416\,E_0$ it prints $g=0.94720+0.91957i$, $G=0.01407-0.90588i$ and $F=-0.07683-0.42255i$. The real part of $gG$ is $0.01333+0.83302=0.8463$ and the imaginary part is $0.01294-0.85805=-0.8451$. The other side is $1+2F=0.8463-0.8451i$. The self-energy there is $0.93006-0.18407i$ in $E_0$.

The difference in structure between the two forms is visible at large $|z|$. Expand (1) as $1/(z-\omega)=1/z+\omega/z^2+\dots$ and put $q=d\,n_\downarrow$, $n=\langle n_\downarrow\rangle$. The leading coefficients are $1$ for $G$ and $\langle\{q,d^\dagger\}\rangle=n$ for $F$. The next ones are found by letting $\omega_{nm}$ act on the factor $d_{nm}$, which turns it into $(\varepsilon_dd+Uq+\sum_kV_kc_k)_{nm}$. For $G$ this gives $m_1=\varepsilon_d+Un$. For $F$ it gives $f_1=\varepsilon_dn+U\langle\{q,q^\dagger\}\rangle=(\varepsilon_d+U)n$, using $\{q,q^\dagger\}=n_\downarrow^2=n_\downarrow$ and $\{q,c_k^\dagger\}=n_\downarrow\{d,c_k^\dagger\}=0$. Dividing,

$$\Sigma=U\,\frac{n+f_1/z}{1+m_1/z}+\dots=Un+\frac{U(f_1-nm_1)}{z}+\dots=Un+\frac{\Sigma_1}{z}+\dots,\qquad \Sigma_1=U^2n(1-n). \tag{5}$$

Model A has $n=0.473562$, $Un=0.94712\,E_0$ and $\Sigma_1=0.99720\,E_0^2$; both terms are tested at $z=1000i\,E_0$. Dyson inversion obtains this finite quantity as the difference of $g$ and $1/G$, each of order $z$. The ratio obtains it as a quotient of two quantities of order $1/z$, with no subtraction and without reference to $g$.

## Residual identity and linear errors

For arbitrary $\tilde G$ and $\tilde F$, put both estimators over the denominator $\tilde G$:

$$\Sigma_D-\Sigma_B=\frac{g\tilde G-1-U\tilde F}{\tilde G}=\frac r{\tilde G}. \tag{6}$$

With $\tilde G=G+\delta G$ and $\tilde F=F+\delta F$, equation (4) removes the zeroth order and $r=g\,\delta G-U\,\delta F$. To first order, valid for $|\delta G|\ll|G|$, one has $1/\tilde G=1/G-\delta G/G^2$, so

$$\delta\Sigma_D=\frac{\delta G}{G^2},\qquad \delta\Sigma_B=\frac{U\,\delta F}{G}-\frac{UF\,\delta G}{G^2}=\frac{U\,\delta F-\Sigma\,\delta G}{G}. \tag{7}$$

Throughout, $\delta\Sigma$ is measured from the exact $\Sigma$ at the same $z$. One factor $1/G$ of the Dyson error is replaced by $U$ and $\Sigma$, which stay bounded at high frequency and vanish as $U\to0$. A second cancellation occurs inside the numerator when $\delta F/F\approx\delta G/G$, because $U\,\delta F-\Sigma\,\delta G=UF(\delta F/F-\delta G/G)$. Near a zero of $G$ the small denominators amplify both errors unless the numerators vanish as fast. For the Lorentzian broadening treated below, the ratio error stays finite at a bath level, where $G=0$ but $\Sigma$ is smooth.

## Wrong populations, missing states, discrete bath

Data built from correct eigenstates with wrong weights $\tilde W_{nm}$ still obey (3), so

$$r=(w-1)+\sum_k\frac{V_ku_k}{z-\varepsilon_k}. \tag{8}$$

**Populations.** If $\tilde W_{nm}=\tilde p_n+\tilde p_m$ over all states, completeness still holds, $w=\sum_n\tilde p_n$ and $u_k=0$. The residual is the constant $\epsilon=\sum\tilde p_n-1$. A common factor drops out of $\tilde F/\tilde G$, so $\Sigma_B$ is blind to the normalisation, while $\Sigma_D$ acquires $\epsilon/\tilde G\approx\epsilon z/(1+\epsilon)$ at large $|z|$. After normalising, $r=0$ and the two estimators carry the same error. Both statements are tested. With populations perturbed at random by up to 20 %, $\epsilon=0.06387$. At $\omega_{30}=19.164\,E_0$, where $|G|=0.05195/E_0$, the estimate is $0.06387/(1.06387\times0.05195)=1.156\,E_0$, and the printed errors are $1.156\,E_0$ for $\Sigma_D$ and $0.00058\,E_0$ for $\Sigma_B$. With normalised populations $\Sigma_D$ also errs by $0.00058\,E_0$. At $\omega_0$ the shared error is $0.00475\,E_0$. A vanishing residual therefore does not certify the data.

**Truncation.** If only states below $E_{\rm cut}$ are kept, in general $w<1$ and $u_k\neq0$. Symmetry can make $u_k$ vanish, as for a single bath level at zero energy with particle–hole symmetry, and $r$ is then the constant $w-1$. At large $|z|$, $\tilde G\approx w/z$ and $\tilde F\approx \tilde b/z$ with $\tilde b=\sum\tilde W q_{nm}d_{nm}$, so $\Sigma_D\approx z(1-1/w)$ diverges and $\Sigma_B\to U\tilde b/w$ stays finite. For $E_{\rm cut}=2E_0$ above the ground state, 55 states remain, $w=0.84781$, $1-1/w=-0.17951$ and $u_k=(-0.0046,\,-0.0160,\,-0.0416)$. Equation (8) and the slope $1-1/w$ are tested. Errors in $E_0$:

| $l$ | $\lvert r\rvert$ | $\lvert\delta\Sigma_B\rvert$ | $\lvert\delta\Sigma_D\rvert$ |
|---|---|---|---|
| 0 | 0.132 | 0.135 | 0.046 |
| 3 | 0.149 | 0.206 | 0.308 |
| 30 | 0.152 | 0.174 | 3.418 |

At $l=30$ the asymptotic forms give $0.17951\times19.164=3.44$ for $\Sigma_D$ and, from the limit $\Sigma_B(\infty)=0.77576$, $0.94712-0.77576=0.171$ for $\Sigma_B$. The ratio is bounded but its Hartree limit is 18 % below $Un$. At $l=0$ it is about three times worse than Dyson inversion. Equation (6) fixes only the difference of the two estimators, so no ordering at low frequency follows from it, and this case shows that the ordering can go against the ratio.

**Discrete bath.** Suppose the solver treats a bath $\Delta_N$ exactly while the inversion uses the continuum $g$. Then $1/\tilde G=g_N-\Sigma_N$, equation (4) for the discrete model gives $\Sigma_B=\Sigma_N$, and

$$\Sigma_D=g-g_N+\Sigma_N=\Sigma_N+\Delta_N-\Delta. \tag{9}$$

The extra term is independent of $U$. Inverting with $g_N$ removes it, and then $r=0$.

## Broadened data

**Lorentzian.** Replacing each delta peak of the spectral function by $(\eta/\pi)/[(\omega-\omega_{nm})^2+\eta^2]$ and taking the real part by Kramers–Kronig replaces $1/(\omega-\omega_{nm}+i0)$ by $1/(\omega-\omega_{nm}+i\eta)$, since $-1/\pi$ times the imaginary part of the latter is that Lorentzian. Thus $\tilde G(\omega)=G(\omega+i\eta)$ and, if the same $\eta$ is used, $\tilde F(\omega)=F(\omega+i\eta)$. Equation (4) and the Dyson equation at $\omega+i\eta$ give, without approximation,

$$\Sigma_B=\Sigma(\omega+i\eta),\qquad \Sigma_D=\Sigma(\omega+i\eta)+g(\omega)-g(\omega+i\eta). \tag{10}$$

At $U=0$ the ratio returns zero and Dyson inversion returns $-i\eta+\Delta(\omega+i\eta)-\Delta(\omega)$. To first order in $\eta$, where $\Sigma$ and $g$ are smooth on the scale $\eta$, $\delta\Sigma_B=i\eta\Sigma'$ and $\delta\Sigma_D=i\eta(\Sigma'-g')$. With $s=\Sigma'/g'$,

$$\left|\frac{\delta\Sigma_B}{\delta\Sigma_D}\right|=\frac{|s|}{|1-s|}<1\iff |s|^2<1-2\,\mathrm{Re}\,s+|s|^2\iff \mathrm{Re}\,s<\tfrac12. \tag{11}$$

At a Fermi-liquid-like point $\Sigma'=1-1/Z$ is real with $0<Z\le1$. If $g'$ is real and positive there, $s\le0$ and the error ratio is $(1/Z-1)/(1/Z-1+g')$. For a flat bath of half-bandwidth $D$ with $\mathrm{Im}\,\Delta(0)=-\Gamma$, $\Delta(z)=(\Gamma/\pi)\ln[(z+D)/(z-D)]$ gives $g'(0)=1-2\Gamma/(\pi D)$. When $D\gg\Gamma$, $g'\approx1$ and the error ratio is about $1-Z$: the gain is large for weak correlation and fades as $Z\to0$. In the ground state of model A the pole of $G$ nearest to $\omega=0$ is $0.1851\,E_0$ away, and at $\omega=0$ the program finds $\Sigma'=-0.43329$, $Z=0.69769$ and $g'=1+0.25+16+0.25=17.5$. The prediction $0.43329/(0.43329+17.5)=0.02416$ agrees with the value computed at $\eta=10^{-4}E_0$, and this is tested to 1 %. The small number is due to the term $16$ from the bath level at $0.1\,E_0$; the same $Z$ with $g'=1$ would give $0.30$.

**Symmetric kernel of finite variance.** Let $\langle f\rangle(z)=\int K(x)f(z-x)\,dx$ with $K$ normalised, even, of variance $b^2$ and independent of $z$. Kernels whose width depends on frequency lie outside this formula. Since $UF=\Sigma G$ at every point, $\Sigma_B=\langle\Sigma G\rangle/\langle G\rangle$, an average of $\Sigma$ weighted with $G$, which is exact wherever $\Sigma$ is constant across the kernel. For a kernel of fixed shape with a finite fourth moment, such as a Gaussian, and $b$ small against the distance to the nearest pole, Taylor expansion gives $\langle f\rangle=f+\tfrac{b^2}{2}f''+O(b^4)$, because odd moments vanish. If only the variance is finite, the remainder can fall more slowly than $b^4$. Put $D=1/G=g-\Sigma$, so that $G'=-D'/D^2$ and $G''=2D'^2/D^3-D''/D^2$. Inserting $U\delta F=\tfrac{b^2}{2}(\Sigma G)''$ and $\delta G=\tfrac{b^2}{2}G''$ in (7), the term $\Sigma G''$ cancels in the ratio:

$$\delta\Sigma_B=\frac{b^2}{2}\,\frac{\Sigma''G+2\Sigma'G'}{G}=b^2\Big(\tfrac12\Sigma''-\Sigma'D'G\Big),\qquad \delta\Sigma_D=\frac{b^2}{2}\frac{G''}{G^2}=b^2\Big(D'^2G-\tfrac12D''\Big). \tag{12}$$

Every term of $\delta\Sigma_B$ contains a derivative of $\Sigma$, whereas $\delta\Sigma_D$ remains at $U=0$. Where the second derivatives are negligible the ratio of the errors is $-\Sigma'/D'=-s/(1-s)$, and criterion (11) carries over. Where they are not negligible, (11) does not apply and the two brackets of (12) must be compared directly. For model A at $z=(0.3+0.6i)E_0$ the two brackets are $0.14366-0.25529i$ and $-0.10945-0.80122i$ in $1/E_0$, with moduli $0.293$ and $0.809$. Gaussian quadrature with $b=0.02\,E_0$ gives $0.14357-0.25500i$ and $-0.10560-0.79999i$. Halving $b$ from $0.04\,E_0$ reduces the remainders by $15.83$ and $15.67$, against $16$ for a $b^4$ term. Both the coefficients and this scaling are tested.

This part has derived $\Sigma=UF/G$ and the difference $r/\tilde G$ between the two estimators, and has worked out their errors for wrong populations, missing states, a discrete bath and broadened data. What remains is a model in which the ratio can lose, the rebuilding of $G$, noisy data, the practical settings and the computed values.
